# How Many hBN Layers Screen Like Bulk? Thick-Cap Asymptotics: a program that tests the result

```python
"""
Result under test: an hBN cap of thickness d screens a charge sheet of in-plane
wavevector q like bulk hBN up to the round-trip factor
    E = exp(-2 s q d),  s = sqrt(eps_in / eps_out),
and E = 0.05 at 1/q = 1.5 nm needs about five layers.
eps_in, eps_out : in-plane and out-of-plane relative permittivity of hBN
eps_g = sqrt(eps_in eps_out);  r = (eps_g - eps_top) / (eps_g + eps_top)
With an hBN substrate the sheet potential is (1 + r E) times its bulk value.
Lengths are in nm; potentials are in units of (sheet charge / eps0), i.e. nm.
Material parameters are rough typical values.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.special import j0
from scipy import constants as const

eps_in, eps_out = 6.9, 3.8
layer = 0.333
inverse_q = 1.5
q = 1 / inverse_q
limit = 0.05
cap_layers = 5

CELLS = 60                  # grid cells per hBN layer
h = layer / CELLS
FAR = 40 * CELLS            # cells used for a "thick" region


def solve_gauss(eps_plane, eps_normal, source, sheet=0.0):
    """Finite-volume Gauss law, zero potential at both ends of the grid.
    sheet: extra linear response of the charged plane, in 1/nm."""
    diagonal = ((eps_normal[:-1] + eps_normal[1:]) / h
                + q**2 * h * (eps_plane[:-1] + eps_plane[1:]) / 2)
    diagonal[source - 1] += sheet
    bands = np.zeros((3, len(diagonal)))
    bands[0, 1:] = -eps_normal[1:-1] / h
    bands[1] = diagonal
    bands[2, :-1] = -eps_normal[1:-1] / h
    charge = np.zeros(len(diagonal))
    charge[source - 1] = 1.0
    return solve_banded((1, 1), bands, charge)


def potential(cap_cells, top=1.0, spacer=0, sheet=0.0, substrate=None):
    """Potential at the charged plane; top=None puts a metal on the cap."""
    sub_in, sub_out = substrate or (eps_in, eps_out)
    counts = [FAR, 2 * spacer, cap_cells, 0 if top is None else FAR]
    top_value = 1.0 if top is None else top
    plane = np.repeat([sub_in, 1.0, eps_in, top_value], counts)
    normal = np.repeat([sub_out, 1.0, eps_out, top_value], counts)
    source = FAR + spacer
    return solve_gauss(plane, normal, source, sheet)[source - 1]


def excess(cap_cells, top=1.0, **options):
    """Fractional change of potential relative to a very thick cap."""
    return potential(cap_cells, top, **options) / potential(FAR, **options) - 1


def layers_needed(e_plane, e_normal, inv_q=inverse_q):
    return np.log(1 / limit) * inv_q / (2 * np.sqrt(e_plane / e_normal) * layer)


s = np.sqrt(eps_in / eps_out)
eps_g = np.sqrt(eps_in * eps_out)
r_vacuum = (eps_g - 1) / (eps_g + 1)
thickness = cap_layers * layer
round_trip = np.exp(-2 * s * q * thickness)
n_star = layers_needed(eps_in, eps_out)
n_isotropic = layers_needed(1, 1)
cap_cells = cap_layers * CELLS

# Potential error for vacuum, high-permittivity and metal tops
top_errors = {}
for top in (1.0, 20.0, None):
    r = -1.0 if top is None else (eps_g - top) / (eps_g + top)
    top_errors[top] = excess(cap_cells, top)
    assert abs(top_errors[top] - r * round_trip) < 2e-5
    assert abs(top_errors[top]) < round_trip + 2e-5

# Effective permittivity of the cap, read from the solved potential
eps_cap = eps_g * (1 - r_vacuum * round_trip) / (1 + r_vacuum * round_trip)
eps_cap_solved = 1 / (q * potential(cap_cells)) - eps_g
assert abs(eps_cap_solved / eps_cap - 1) < 1e-4

# Thickness at which the solved metal-lid error crosses the limit
crossing = next(n for n in range(4 * CELLS, 7 * CELLS)
                if -excess(n, None) < limit)
assert abs(crossing / CELLS - n_star) < 1 / CELLS + 1e-3
assert abs(n_star - 5) < 0.5 and n_isotropic > 6.5


# Point charge: solve the boundary conditions at each wavevector, then integrate
def matched_excess(k):
    kappa = s * k
    t = np.exp(-kappa * thickness)
    g = eps_out * kappa
    # unknowns: substrate wave, outgoing wave, returning wave, vacuum wave
    matrix = np.array([[1, -1, -t, 0], [g, g, -g * t, 0],
                       [0, t, 1, -1], [0, g * t, -g, -k]])
    return np.linalg.solve(matrix, [0, 1, 0, 0])[0] - 1 / (2 * g)


distance = inverse_q
nodes, weights = np.polynomial.legendre.leggauss(200)
k_max = 8.0
k_values = k_max * (nodes + 1) / 2
integrand = [k * j0(k * distance) * matched_excess(k) for k in k_values]
excess_point = k_max / 2 * np.dot(weights, integrand) / (2 * np.pi)
bulk_point = 1 / (4 * np.pi * eps_g * distance)
image_path = 2 * s * thickness
point_error = r_vacuum * distance / np.hypot(distance, image_path)
assert abs(excess_point / bulk_point - point_error) < 1e-6
n_point = distance * np.sqrt((r_vacuum / limit)**2 - 1) / (2 * s * layer)

# Discrete layers: polarizable slabs and vacuum gaps with the same averages
gap_cells = 10
fill = 1 - gap_cells / CELLS
slab_in = (eps_in - (1 - fill)) / fill
slab_out = fill / (1 / eps_out - (1 - fill))
counts = [gap_cells // 2, CELLS - gap_cells, gap_cells // 2]
plane = np.tile(np.repeat([1, slab_in, 1], counts), 80)
normal = np.tile(np.repeat([1, slab_out, 1], counts), 80)
wave = solve_gauss(plane, normal, FAR)
decay_per_layer = np.log(wave[FAR - 1 + 10 * CELLS]
                         / wave[FAR - 1 + 20 * CELLS]) / 10
n_discrete = np.log(1 / limit) / (2 * decay_per_layer)
assert abs(n_discrete / n_star - 1) < 0.02

# Real channel: spacing to hBN, polarizability, free carriers
spacer = CELLS
channel_length = 4.0                   # nm, rough vacuum screening length
polarizable = 2 * channel_length * q**2
density, temperature, mass = 1e16, 300.0, 0.5    # m^-2, K, electron masses
thermal = const.k * temperature
carriers = density * const.e**2 / (const.epsilon_0 * thermal) * 1e-9
states = 4 * mass * const.m_e / (2 * np.pi * const.hbar**2)
degeneracy = density / (states * thermal)
assert degeneracy < 0.2
error_spaced = excess(cap_cells, spacer=spacer)
error_polar = excess(cap_cells, spacer=spacer, sheet=polarizable)
error_carriers = excess(cap_cells, spacer=spacer, sheet=polarizable + carriers)
assert 0 < error_carriers < error_polar < error_spaced < top_errors[1.0]

# Substrate with the permittivity of SiO2
eps_oxide = 3.9
error_oxide = excess(cap_cells, substrate=(eps_oxide, eps_oxide))
assert abs(error_oxide - ((eps_g + eps_oxide) / (eps_cap + eps_oxide) - 1)) < 5e-5

high_in, high_out = 4.9, 3.0
print(f"in-plane permittivity (rough, static): {eps_in}")
print(f"out-of-plane permittivity (rough, static): {eps_out}")
print(f"layer thickness: {layer} nm")
print(f"inverse wavevector: {inverse_q} nm; q = {q:.4f} 1/nm")
print(f"round-trip limit: {100 * limit:.1f} %; ln(1/limit) = {np.log(1/limit):.4f}")
print(f"anisotropy factor s: {s:.4f}")
print(f"decay constant s q: {s * q:.4f} 1/nm")
print(f"bulk effective permittivity eps_g: {eps_g:.3f}")
print(f"reflection r at vacuum: {r_vacuum:.4f}")
print(f"thickness at the limit: {n_star * layer:.3f} nm")
print(f"layers at the limit: {n_star:.3f}")
print(f"layers at the limit from grid solution: {crossing / CELLS:.3f}")
print(f"isotropic shortcut: {n_isotropic * layer:.3f} nm, {n_isotropic:.2f} layers")
for n in (4, 5, 6, 7):
    print(f"round-trip factor, {n} layers: {100*np.exp(-2*s*q*n*layer):.2f} %")
print(f"isotropic factor, 5 layers: {100 * np.exp(-2 * q * thickness):.2f} %")
print(f"layers, permittivity ratio +10 %: {layers_needed(1.1*eps_in, eps_out):.2f}")
print(f"layers, permittivity ratio -10 %: {layers_needed(0.9*eps_in, eps_out):.2f}")
print(f"high-frequency permittivities (rough): {high_in}, {high_out}")
print(f"layers, high-frequency: {layers_needed(high_in, high_out):.2f}")
print(f"layers at 1/q = 5 nm: {layers_needed(eps_in, eps_out, 5.0):.1f}")
print(f"five-layer cap thickness: {thickness:.3f} nm")
print(f"five-layer cap permittivity: {eps_cap:.3f}")
print(f"cap permittivity deficit: {100 * (1 - eps_cap / eps_g):.2f} %")
print(f"potential error, vacuum top: {100 * top_errors[1.0]:.2f} %")
print(f"potential error, top permittivity 20: {100 * top_errors[20.0]:.2f} %")
print(f"potential error, metal top: {100 * top_errors[None]:.2f} %")
print(f"SiO2-like substrate permittivity: {eps_oxide}")
print(f"potential error, SiO2-like substrate: {100 * error_oxide:.2f} %")
print(f"point charge, image path 2 s d: {image_path:.3f} nm")
print(f"point charge, error at {distance} nm distance: {100 * point_error:.1f} %")
print(f"point charge, layers for 5 % error there: {n_point:.1f}")
print(f"discrete stack, vacuum gap per layer: {gap_cells * h:.4f} nm")
print(f"discrete stack, slab permittivities: {slab_in:.2f}, {slab_out:.2f}")
print(f"discrete stack, layers at the limit: {n_discrete:.3f}")
print(f"channel mid-plane to hBN spacing (rough): {spacer * h:.3f} nm")
print(f"potential error with spacing: {100 * error_spaced:.2f} %")
print(f"channel screening length (rough): {channel_length} nm")
print(f"channel polarization term: {polarizable:.2f} 1/nm")
print(f"potential error with spacing and polarization: {100 * error_polar:.2f} %")
print(f"carriers: {density * 1e-4:.1e} cm^-2 at {temperature:.0f} K")
print(f"carrier mass (rough): {mass} m_e; spin-valley degeneracy 4")
print(f"density / (density of states x kT): {degeneracy:.3f}")
print(f"free-carrier term, long-wave limit: {carriers:.2f} 1/nm")
print(f"potential error with carriers added: {100 * error_carriers:.2f} %")
print("verified")
```

Printed output:

```
in-plane permittivity (rough, static): 6.9
out-of-plane permittivity (rough, static): 3.8
layer thickness: 0.333 nm
inverse wavevector: 1.5 nm; q = 0.6667 1/nm
round-trip limit: 5.0 %; ln(1/limit) = 2.9957
anisotropy factor s: 1.3475
decay constant s q: 0.8983 1/nm
bulk effective permittivity eps_g: 5.121
reflection r at vacuum: 0.6732
thickness at the limit: 1.667 nm
layers at the limit: 5.007
layers at the limit from grid solution: 5.017
isotropic shortcut: 2.247 nm, 6.75 layers
round-trip factor, 4 layers: 9.13 %
round-trip factor, 5 layers: 5.02 %
round-trip factor, 6 layers: 2.76 %
round-trip factor, 7 layers: 1.52 %
isotropic factor, 5 layers: 10.86 %
layers, permittivity ratio +10 %: 4.77
layers, permittivity ratio -10 %: 5.28
high-frequency permittivities (rough): 4.9, 3.0
layers, high-frequency: 5.28
layers at 1/q = 5 nm: 16.7
five-layer cap thickness: 1.665 nm
five-layer cap permittivity: 4.786
cap permittivity deficit: 6.54 %
potential error, vacuum top: 3.38 %
potential error, top permittivity 20: -2.97 %
potential error, metal top: -5.02 %
SiO2-like substrate permittivity: 3.9
potential error, SiO2-like substrate: 3.86 %
point charge, image path 2 s d: 4.487 nm
point charge, error at 1.5 nm distance: 21.3 %
point charge, layers for 5 % error there: 22.4
discrete stack, vacuum gap per layer: 0.0555 nm
discrete stack, slab permittivities: 8.08, 8.64
discrete stack, layers at the limit: 5.014
channel mid-plane to hBN spacing (rough): 0.333 nm
potential error with spacing: 1.48 %
channel screening length (rough): 4.0 nm
channel polarization term: 3.56 1/nm
potential error with spacing and polarization: 0.71 %
carriers: 1.0e+12 cm^-2 at 300 K
carrier mass (rough): 0.5 m_e; spin-valley degeneracy 4
density / (density of states x kT): 0.093
free-carrier term, long-wave limit: 7.00 1/nm
potential error with carriers added: 0.35 %
verified
```
